## Hamon approximation: a two-term model of an oxide film

The Hamon approximation turns the current after a voltage step into a low-frequency dielectric loss. For a current made of a $t^{-1/2}$ term and a $t^{-1}$ term it holds without error, whatever their weights.

### Conventions

The film responds linearly. A constant field $E$ is switched on at $t=0$, and $J(t)$ is the polarization current density for $t>0$, without steady conduction and without the prompt charging pulse. Write

$$J(t)=\varepsilon_0E\,\varphi(t).$$

For fields varying as $e^{i\omega t}$ and $\varepsilon=\varepsilon'-i\varepsilon''$, with no conduction loss included,

$$\varepsilon''(\omega)=\int_0^\infty \varphi(t)\sin\omega t\,dt .$$

The Hamon estimate replaces this integral by one reading of the current:

$$\varepsilon''_H(\omega)=\frac{J(t)}{\varepsilon_0E\,\omega},\qquad \omega t=\text{a fixed number}.$$

### The model

Take two basis functions, with dimensionless weights $a,b>0$ and a reference time $t_0$:

$$\varphi(t)=\frac{a}{\sqrt{t_0t}}+\frac{b}{t}.$$

The integrals needed are

$$\int_0^\infty\frac{\sin\omega t}{\sqrt t}\,dt=\sqrt{\frac{\pi}{2\omega}},\qquad \int_0^\infty\frac{\sin\omega t}{t}\,dt=\frac{\pi}{2},$$

so the loss is

$$\varepsilon''(\omega)=a\sqrt{\frac{\pi}{2\omega t_0}}+\frac{\pi b}{2}.$$

Now read the current at $t=2/(\pi\omega)$. The estimate is

$$\varepsilon''_H=\frac1\omega\left[a\sqrt{\frac{\pi\omega}{2t_0}}+\frac{b\pi\omega}{2}\right]=a\sqrt{\frac{\pi}{2\omega t_0}}+\frac{\pi b}{2}=\varepsilon''(\omega).$$

The two agree term by term. The matching condition $\omega t=2/\pi$ means $f=1/(\pi^2t)$, which rounds to the working rule $f=1/(10t)$.

### Numbers

Consider a model gate-oxide film with assumed thickness 10 nm, assumed weights $a=$ 0.02 and $b=$ 0.01, and $t_0=$ 1 s. A step of 1 V is applied and the current is read at 10 s.

- Current density: 6.49 × 10⁻¹⁰ A/cm².
- Matching frequency $1/(\pi^2t)$: 10.1 mHz.
- Loss from the current reading: 0.1151.
- Loss from the closed-form integral: 0.1151.

If the same reading is assigned to $f=1/(10t)$ instead, the estimate is 0.75 percent above the model's loss at that frequency.

### Comparison with a general power law

Let $\varphi(t)=At^{-n}$ with $A>0$ and $0<n<2$. Write the power as a sum of exponentials,

$$t^{-n}=\frac{1}{\Gamma(n)}\int_0^\infty s^{n-1}e^{-st}\,ds .$$

A factor $e^{-\delta t}$ in the loss integral, with $\delta\to0^+$ at the end, allows the order of integration to be exchanged. The time integral then gives $\omega/(s^2+\omega^2)$, and

$$\varepsilon''(\omega)=\frac{A}{\Gamma(n)}\int_0^\infty\frac{s^{n-1}\omega}{s^2+\omega^2}\,ds=A\,\omega^{n-1}G_n,\qquad G_n=\frac{\pi}{2\,\Gamma(n)\sin(n\pi/2)} .$$

For $n\neq1$ the reflection formula gives $G_n=\Gamma(1-n)\cos(n\pi/2)$. The first form also covers $n=1$.

Setting $At^{-n}/\omega=A\omega^{n-1}G_n$ gives the matching point

$$\omega t=c_n=G_n^{-1/n}.$$

Both $n=1/2$ and $n=1$ give $c_n=2/\pi$, which is why one reading time serves both terms of the model. If the current is read at $\omega t=c$ instead of $c_n$, then

$$\frac{\varepsilon''_H}{\varepsilon''}=\left(\frac{c_n}{c}\right)^n .$$

| $n$ | $c_n$ | error at $\omega t=2/\pi$ (%) | error at $f=1/(10t)$ (%) |
|---|---|---|---|
| 3/10 | 0.616 | -1.0 | -0.6 |
| 1/2 | 0.637 | 0 | 0.7 |
| 3/4 | 0.646 | 1.1 | 2.1 |
| 1 | 0.637 | 0 | 1.3 |
| 6/5 | 0.613 | -4.4 | -2.9 |
| 3/2 | 0.542 | -21.5 | -19.9 |

Evaluated in steps of 1/100 from $n=3/10$ to $n=6/5$, $c_n$ stays within 4 percent of $2/\pi$.

### One exponential breaks the rule

For a single relaxation time, $\varphi(t)=(\Delta\varepsilon/\tau)e^{-t/\tau}$, the loss is $\varepsilon''=\Delta\varepsilon\,\omega\tau/(1+\omega^2\tau^2)$. With $\omega t=2/\pi$ and $u=1/(\omega\tau)$,

$$\frac{\varepsilon''_H}{\varepsilon''}=(1+u^2)\,e^{-2u/\pi}.$$

This ratio is 1.06 at $\omega\tau=1$, 1.48 at $\omega\tau=1/3$ and 0.174 at $\omega\tau=1/10$. It tends to 1 at high frequency and to 0 at low frequency, where the current has died out before it is read. Equality would require $\omega t=\ln(1+u^2)/u$, which changes with frequency, so no fixed reading point works for the whole spectrum.